# Spin precession from the Heisenberg equation, and the electron's minus sign

## Theorem

Let $\mathbf S$ be the spin operator of an electron and $\boldsymbol\mu$ its magnetic moment operator, with

$$\boldsymbol\mu=-\gamma\,\mathbf S,\qquad \gamma=\frac{g\mu_B}{\hbar}>0 ,\qquad(1)$$

where $\mu_B=e\hbar/2m$ is the Bohr magneton, $m$ the electron mass, $e>0$ the elementary charge and $g\approx2.0023$. Assume that

- the magnetic field $\mathbf B(t)$ is a given function of time, uniform over the region where the electron is found;
- the Hamiltonian is $H=H_0-\boldsymbol\mu\cdot\mathbf B=H_0+\gamma\,\mathbf B\cdot\mathbf S$, where $H_0$ commutes with every component of $\mathbf S$;
- the electron is coupled to no other dynamical system, so that $H$ alone governs its evolution.

Then, in every state,

$$\frac{d\langle\mathbf S\rangle}{dt}=\langle\boldsymbol\mu\rangle\times\mathbf B=\gamma\,\mathbf B\times\langle\mathbf S\rangle,\qquad
\frac{d\langle\boldsymbol\mu\rangle}{dt}=-\gamma\,\langle\boldsymbol\mu\rangle\times\mathbf B .\qquad(2)$$

The second equation is the classical law of magnetic precession. Spin and moment point in opposite directions, yet both turn about $\mathbf B$ in the same sense, with angular velocity $+\gamma\mathbf B$. To an observer who looks back along the field from its tip, the rotation is counterclockwise.

The term $H_0$ may contain the electron's orbital motion, but not spin–orbit coupling, which would fail to commute with $\mathbf S$. SI units are used, because the periods met in devices are unwieldy numbers in atomic units.

## Lemma 1: the charge fixes the sign of the moment

*For a particle of charge $q$ and mass $m$ with the Pauli kinetic energy $(\boldsymbol\sigma\cdot\boldsymbol\pi)^2/2m$, where $\boldsymbol\pi=\mathbf p-q\mathbf A$, the spin moment is $\boldsymbol\mu=(q/m)\mathbf S$.*

The Pauli form, which is the nonrelativistic limit of the Dirac equation, is the starting point here. The three matrices $\sigma_j$ are related to the spin by $\mathbf S=\hbar\boldsymbol\sigma/2$, and $\mathbf A$ is the vector potential, with $\mathbf B=\nabla\times\mathbf A$.

*Proof.* The Pauli matrices multiply as $\sigma_j\sigma_k=\delta_{jk}+i\sum_l\epsilon_{jkl}\sigma_l$. They commute with $\boldsymbol\pi$, so

$$(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\sum_{jk}\sigma_j\sigma_k\,\pi_j\pi_k=\boldsymbol\pi^2+i\,\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi).$$

For ordinary vectors the cross product of a vector with itself vanishes. Here its $z$ component is the commutator $\pi_x\pi_y-\pi_y\pi_x$. The components of $\mathbf p$ commute with each other, and so do those of $\mathbf A$. The mixed terms remain:

$$[\pi_x,\pi_y]=-q[p_x,A_y]-q[A_x,p_y].$$

With $\mathbf p=-i\hbar\nabla$ we have $[p_x,A_y]=-i\hbar\,\partial_xA_y$ and $[A_x,p_y]=+i\hbar\,\partial_yA_x$. Therefore

$$[\pi_x,\pi_y]=i\hbar q\,(\partial_xA_y-\partial_yA_x)=i\hbar q\,B_z .$$

The other components follow by cyclic exchange of $x,y,z$, so $\boldsymbol\pi\times\boldsymbol\pi=i\hbar q\mathbf B$. Since $i\cdot i=-1$,

$$\frac{(\boldsymbol\sigma\cdot\boldsymbol\pi)^2}{2m}=\frac{\boldsymbol\pi^2}{2m}-\frac{q\hbar}{2m}\,\boldsymbol\sigma\cdot\mathbf B
=\frac{\boldsymbol\pi^2}{2m}-\frac{q}{m}\,\mathbf S\cdot\mathbf B .$$

A moment has energy $-\boldsymbol\mu\cdot\mathbf B$ in a field. Comparison gives $\boldsymbol\mu=(q/m)\mathbf S$. $\square$

For the electron $q=-e$, and

$$\boldsymbol\mu=-\frac{e}{m}\mathbf S=-2\,\frac{\mu_B}{\hbar}\,\mathbf S .$$

This is equation (1) with $g=2$. Radiative corrections change the size of $g$ to about 2.0023 and leave the sign alone.

A current loop shows the same link between charge and sign. A charge $q$ moving at speed $v$ on a circle of radius $r$ carries the current $qv/2\pi r$ around the area $\pi r^2$. Its moment is the product, $qvr/2$, and its angular momentum is $L=mvr$, so $\boldsymbol\mu=(q/2m)\mathbf L$. A negative charge makes a current opposite to its motion, and hence a moment opposite to its angular momentum. The spin is not an orbit of this kind, as the missing factor 2 shows, but the sign has the same origin.

## Lemma 2: the Heisenberg equation for the spin

*Under the assumptions of the theorem, the Heisenberg operators obey $d\mathbf S/dt=\gamma\,\mathbf B\times\mathbf S$.*

*Proof.* Let $U(t)$ be the evolution operator, with $i\hbar\,dU/dt=HU$ and $U(0)=1$. The Heisenberg operator is $S_i(t)=U^\dagger S_iU$. Taking the adjoint of the equation for $U$ gives $dU^\dagger/dt=(i/\hbar)U^\dagger H$, and the product rule yields

$$\frac{dS_i(t)}{dt}=\frac{i}{\hbar}\,U^\dagger(HS_i-S_iH)\,U=\frac{i}{\hbar}\,U^\dagger[H,S_i]\,U .\qquad(3)$$

This holds also when $H$ depends on time. The part $H_0$ drops out because it commutes with $S_i$. The spin components satisfy $[S_j,S_i]=i\hbar\sum_k\epsilon_{jik}S_k$, so

$$\frac{i}{\hbar}[H,S_i]=\frac{i}{\hbar}\,\gamma\sum_jB_j[S_j,S_i]
=\frac{i}{\hbar}\,(i\hbar)\,\gamma\sum_{jk}\epsilon_{jik}B_jS_k
=-\gamma\sum_{jk}\epsilon_{jik}B_jS_k .$$

Exchanging the first two indices of $\epsilon$ changes its sign, $\epsilon_{jik}=-\epsilon_{ijk}$. The result is

$$\frac{i}{\hbar}[H,S_i]=+\gamma\sum_{jk}\epsilon_{ijk}B_jS_k=\gamma\,(\mathbf B\times\mathbf S)_i .$$

The field is a number and passes through $U^\dagger$ and $U$, which turn $S_k$ into $S_k(t)$. $\square$

One component confirms the sign. For $\mathbf B$ along $z$, $[S_z,S_x]=i\hbar S_y$ gives $dS_x/dt=(i/\hbar)\gamma B(i\hbar S_y)=-\gamma BS_y$. This is the $x$ component of $\gamma B\,\hat{\mathbf z}\times\mathbf S$, since $\hat{\mathbf z}\times\mathbf S=(-S_y,S_x,0)$.

## Proof of the theorem

In the Heisenberg picture the state is fixed. The mean of Lemma 2 is therefore $d\langle\mathbf S\rangle/dt=\gamma\mathbf B\times\langle\mathbf S\rangle$. No approximation enters, because the right-hand side is linear in the spin operators and $\mathbf B$ is a number. Reversing the order of the cross product and using $\boldsymbol\mu=-\gamma\mathbf S$,

$$\gamma\,\mathbf B\times\langle\mathbf S\rangle=-\gamma\langle\mathbf S\rangle\times\mathbf B=\langle\boldsymbol\mu\rangle\times\mathbf B .$$

This is the classical statement that the rate of change of angular momentum equals the torque. Multiplication by $-\gamma$ gives $d\langle\boldsymbol\mu\rangle/dt=-\gamma\langle\boldsymbol\mu\rangle\times\mathbf B$, the second part of (2). $\square$

### Remark on the two minus signs

Written with the field first, the two laws have the same form:

$$\frac{d\langle\mathbf S\rangle}{dt}=\gamma\mathbf B\times\langle\mathbf S\rangle,\qquad
\frac{d\langle\boldsymbol\mu\rangle}{dt}=\gamma\mathbf B\times\langle\boldsymbol\mu\rangle .$$

If a vector turns with some angular velocity, its negative turns with the same angular velocity, like the two ends of a rod. The negative charge thus does not make the spin and the moment circulate in opposite senses. What it does is fix the sense they share. This holds when spin–orbit coupling is absent, as the theorem assumes. In a crystal that coupling mixes orbital moment into the band states, and the effective $g$ can change in size and in sign. At the conduction-band edge it is small and negative in GaAs and about $-50$ in InSb, so the carrier spin there precesses in the sense opposite to that of a free electron.

A positron shows the contrast. Its charge is $+e$, so $\boldsymbol\mu=+\gamma\mathbf S$ and $H=H_0-\gamma\mathbf B\cdot\mathbf S$. The torque law $d\langle\mathbf S\rangle/dt=\langle\boldsymbol\mu\rangle\times\mathbf B$ is unchanged, but it now reads $-\gamma\mathbf B\times\langle\mathbf S\rangle$. Both vectors turn clockwise as seen from the tip of the field.

### Remark on what is conserved

The change of $\langle\mathbf S\rangle$ is perpendicular to $\langle\mathbf S\rangle$, so

$$\frac{d}{dt}|\langle\mathbf S\rangle|^2=2\gamma\,\langle\mathbf S\rangle\cdot(\mathbf B\times\langle\mathbf S\rangle)=0 .$$

The length is constant even in a changing field. If $\mathbf B$ is constant, $\mathbf B\cdot\langle\mathbf S\rangle$ is constant too, by the same argument, and the vector moves on a cone. The moment then never settles along the field. For a moment of fixed length, such settling needs an exchange of energy with other degrees of freedom. The second assumption excludes an exchange with the electron's own orbital motion, and the third excludes one with other systems. In the classical equation, settling is described by adding a damping term. A coupling to the surroundings can also act without any exchange of energy: if it only randomizes the phase of the precession, the transverse part of the mean decays while the component along the field stays fixed. The mean then ends on the field axis, but shortened. The third assumption excludes this case too.

## Corollary: constant field

Let $\mathbf B=B\hat{\mathbf z}$. The equations for the transverse components are $d\langle S_x\rangle/dt=-\gamma B\langle S_y\rangle$ and $d\langle S_y\rangle/dt=\gamma B\langle S_x\rangle$. Adding $i$ times the second to the first gives

$$\frac{d}{dt}\langle S_x+iS_y\rangle=i\gamma B\,\langle S_x+iS_y\rangle,\qquad
\langle S_x+iS_y\rangle(t)=e^{i\gamma Bt}\langle S_x+iS_y\rangle(0).$$

The azimuth grows as $\phi(t)=\phi_0+\gamma Bt$, at the frequency $f=\gamma B/2\pi$.

The same frequency appears in the energy levels. For spin 1/2 the term $\gamma BS_z$ has the values $\pm\hbar\gamma B/2$, separated by $\hbar\gamma B=hf$. The amplitudes for spin up and down acquire the phases $e^{-i\gamma Bt/2}$ and $e^{+i\gamma Bt/2}$, and their relative phase is the azimuth of the mean spin. The lower level has the spin against the field and the moment along it.

With $g=2$ the ratio $\gamma=ge/2m$ is simply $e/m$ and contains no $\hbar$, which is why a classical equation can carry the rate. Only the small radiative correction to $g$ depends on $\hbar$. What stays quantum is the scatter of single measurements: a component of one electron's spin is found as $\pm\hbar/2$, while the law describes the mean.

## Proposition 1: from one spin to a macrospin

*Let many electrons with the same $\gamma$ sit in the same uniform field, coupled by isotropic exchange,*

$$H=\sum_{a<b}J_{ab}\,\mathbf S_a\cdot\mathbf S_b+\gamma\,\mathbf B\cdot\mathbf S_{\rm tot},\qquad \mathbf S_{\rm tot}=\sum_a\mathbf S_a .$$

*Then $\langle\mathbf S_{\rm tot}\rangle$ obeys the theorem, whatever the couplings $J_{ab}$.*

*Proof.* Spins of different electrons commute, so $\mathbf S_{\rm tot}$ has the same commutation relations as a single spin. It remains to show that the exchange term commutes with it and can play the part of $H_0$. For one pair,

$$[\mathbf S_a\cdot\mathbf S_b,S_{a,i}]=i\hbar\sum_{jk}\epsilon_{jik}S_{a,k}S_{b,j},\qquad
[\mathbf S_a\cdot\mathbf S_b,S_{b,i}]=i\hbar\sum_{jk}\epsilon_{jik}S_{a,j}S_{b,k}.$$

Renaming $j\leftrightarrow k$ in the second sum turns its coefficient into $\epsilon_{kij}=\epsilon_{ijk}=-\epsilon_{jik}$. The two sums cancel. All other spins commute with the pair. $\square$

Exchange torques between two spins are equal and opposite, so they cannot turn the total. They do act on single spins. As an illustration, take four spins 1/2 in a product state of random directions, with random couplings, and propagate the state by a matrix exponential for a time in which the couplings and the field both have a sizeable effect. In one such case the length of the total mean spin is $0.856\,\hbar$ before and after. Each single mean spin starts with length $0.5\,\hbar$, and the shortest ends at $0.186\,\hbar$. The single spins have become entangled and do not follow the precession law one by one.

Let $\mathbf m$ be the unit vector along the total mean moment. This requires that the mean moment is not zero, as it would be in the ground state of an antiferromagnetic pair without a field. Since its length is constant, division by it gives the macrospin equation without damping,

$$\frac{d\mathbf m}{dt}=-\gamma\,\mathbf m\times\mathbf B .$$

**How sharp the direction is.** Suppose that $2S$ spins 1/2 all point along a unit vector $\mathbf n$, so that the total quantum number is $S$. For a unit vector $\mathbf u$ perpendicular to $\mathbf n$, each $\mathbf u\cdot\mathbf S_a$ has mean zero and square $\hbar^2/4$. The spins are independent in this state, so the cross terms vanish and the variances add:

$$\langle(\mathbf u\cdot\mathbf S_{\rm tot})^2\rangle=2S\,\frac{\hbar^2}{4}=\frac{S\hbar^2}{2},\qquad
\frac{\sqrt{S\hbar^2/2}}{S\hbar}=\frac{1}{\sqrt{2S}} .\qquad(4)$$

For large $S$ the direction of such an aligned state is well defined, and its total spin behaves as a classical vector in single measurements as well as in the mean. The Hamiltonian of Proposition 1 keeps the state aligned, because all the spins turn together. A large $S$ alone is not enough: for integer $S$, the eigenstate of $S_z$ with eigenvalue zero has no mean spin at all.

## Proposition 2: where the closed equation fails

*Add the uniaxial anisotropy $H_A=-D(S_z/\hbar)^2$, with $D>0$ an energy and $\mathbf S$ now the total spin. For an aligned state of quantum number $S$, the initial anisotropy torque is the classical one multiplied by $1-1/(2S)$.*

*Proof.* From $[S_z,S_y]=-i\hbar S_x$,

$$[S_z^2,S_y]=S_z[S_z,S_y]+[S_z,S_y]S_z=-i\hbar(S_zS_x+S_xS_z).$$

The contribution of $H_A$ to the Heisenberg equation is then

$$\frac{dS_y}{dt}=\frac{i}{\hbar}\left(-\frac{D}{\hbar^2}\right)(-i\hbar)(S_zS_x+S_xS_z)=-\frac{D}{\hbar^2}(S_zS_x+S_xS_z).\qquad(5)$$

The right-hand side contains products of operators, whose mean for $S\ge1$ is in general not fixed by $\langle\mathbf S\rangle$. The classical equation replaces it by a product of means. With $\langle\mathbf S\rangle=S\hbar\,\mathbf n$ and $\mathbf n$ in the $xz$ plane, this gives $-2DS^2n_xn_z$.

To find the quantum value, write $\mathbf S$ as the sum of $2S$ aligned spins 1/2. Terms with both factors from the same spin vanish, because $\sigma_z\sigma_x+\sigma_x\sigma_z=0$. There are $2S(2S-1)$ ordered pairs of different spins, and each contributes $2(\hbar/2)^2n_zn_x$. Hence

$$\langle S_zS_x+S_xS_z\rangle=2S(2S-1)\,\frac{\hbar^2}{2}\,n_xn_z=2\hbar^2S^2\left(1-\frac1{2S}\right)n_xn_z .$$

Inserted in (5), this is the classical torque times $1-1/(2S)$. For $\mathbf n$ in the $xz$ plane the $x$ component of the torque vanishes, since it involves $n_y$, and the $z$ component vanishes because $S_z$ commutes with $H_A$. Any other direction is reached by a rotation about $z$, which leaves $H_A$ unchanged. $\square$

The factor is 0 for $S=1/2$, 0.5 for $S=1$, 0.9 for $S=5$ and 0.99 for $S=50$. The zero has a simple reason: for spin 1/2, $S_z^2=\hbar^2/4$ is a constant and exerts no torque. For large $S$ the initial torque is that of an effective field $-(2D/\gamma\hbar^2)\langle S_z\rangle\hat{\mathbf z}$, which points along the $z$ component of the moment. The result concerns the initial torque; it does not say how long the state stays aligned.

A field that varies in space breaks the theorem in a similar way. The mean of $\mathbf B(\mathbf r)\times\mathbf S$ is then in general not the product of a mean field and a mean spin.

## Worked example

**One electron.** Take $B=0.1$ T along $z$. Equation (1) gives $\gamma=1.7609\times10^{11}$ rad/(s T), and so

$$\gamma B=1.7609\times10^{10}\ \text{rad/s},\qquad f=\frac{\gamma B}{2\pi}=2.8025\ \text{GHz},\qquad T=\frac1f=0.3568\ \text{ns}.$$

The period is $1.475\times10^7$ atomic units of time. The level splitting $\hbar\gamma B$ is 11.59 µeV. In the lower level $\langle S_z\rangle=-0.5\,\hbar$ and $\langle\mu_z\rangle=2.0023\times0.5\,\mu_B=+1.0012\,\mu_B$.

Let the spin start in the $xz$ plane, tilted by 60° from the field. Its components are $\tfrac12\sin60^\circ=0.4330$ along $x$ and $\tfrac12\cos60^\circ=0.2500$ along $z$, in units of $\hbar$. The moment in units of $\mu_B$ is $-2.0023$ times these numbers.

| $t/T$ | $\langle\mathbf S\rangle/\hbar$ | $\langle\boldsymbol\mu\rangle/\mu_B$ |
|---|---|---|
| 0 | (0.433, 0, 0.250) | (−0.867, 0, −0.501) |
| 1/8 | (0.306, 0.306, 0.250) | (−0.613, −0.613, −0.501) |
| 1/4 | (0, 0.433, 0.250) | (0, −0.867, −0.501) |
| 1/2 | (−0.433, 0, 0.250) | (0.867, 0, −0.501) |

In the first quarter period the spin goes from $+x$ to $+y$ and the moment from $-x$ to $-y$. Both motions are counterclockwise seen from $+z$. A positron with the same initial spin has $\langle\mathbf S\rangle=(0,-0.433,0.250)\,\hbar$ after a quarter period: it has turned the other way.

**A memory layer.** Model the free layer of a magnetic memory cell as a disc of diameter 40 nm and thickness 1.5 nm with magnetization $10^6$ A/m. These are chosen round values. Its volume is $\pi(20\ \text{nm})^2(1.5\ \text{nm})=1885\ \text{nm}^3$, and magnetization times volume gives a moment of $2.03\times10^5\,\mu_B$. If the moment comes from fully aligned electron spins alone,

$$S=\frac{2.03\times10^5}{2.0023}\approx1.0\times10^5,\qquad \frac1{\sqrt{2S}}\approx2.2\times10^{-3}.$$

As an angle, the quantum spread of the direction is about 0.13° in each transverse component, or 0.18° for the two together. In the model of Proposition 2 the anisotropy torque falls short of its classical value by the fraction $1/(2S)\approx5\times10^{-6}$. For this idealized layer a classical unit vector is a good description of the initial state on both counts. It does not describe the mean for all times. The anisotropy precession rate depends on $S_z$, so the small spread in $S_z$ grows into a spread of azimuth. With $DS^2=60\,k_BT$ at 300 K, an initial tilt of 60° and no damping, the length of the mean falls to about 0.77 of $S\hbar$ after 10 ns. An ensemble of classical vectors with the same initial spread shows the same decay.

The second number depends on the model, in which the anisotropy acts on the total spin. If it arises instead at the individual atoms, each with spin quantum number $s$, the same calculation for each atom gives the factor $1-1/(2s)$, however many atoms there are. As long as exchange keeps the atomic spins aligned, this factor only rescales the anisotropy constant, and the torque keeps its classical form. The estimate leaves out orbital moments and any variation of the magnetization across the disc. It also leaves out thermal motion, which is far larger than the quantum spread: if the energy is purely uniaxial and the layer reverses as one block over a barrier $E_b=60\,k_BT$, each transverse component of the direction has variance close to $k_BT/2E_b=1/120$ and fluctuates by about 5°. The demagnetizing field, of order $\mu_0M\approx1.3$ T in a thin disc, can be absorbed into the barrier when the easy axis is perpendicular to the disc. For an easy axis in the plane it stiffens the out-of-plane component and reduces its fluctuation to about 2°.
